# Width of the negative-curvature region in a ferroelectric domain wall: verification in Python

```python
"""
Result under test: in a ferroelectric with free-energy density
    f(P) + (g/2)(dP/dx)^2,   f(P) = -(a/2) P^2 + (b/4) P^4,
the uncharged wall P = P0 tanh(x/L) has negative local curvature f''(P(x))
over a width w = L ln(2 + sqrt 3) = 1.317 L.
Symbols: P polarisation, x distance normal to the wall, P0 = sqrt(a/b),
L = sqrt(2g/a) tanh length, a, b Landau coefficients, g gradient coefficient.
SI units inside; engineering units in the printout.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e
from scipy.integrate import quad
from scipy.linalg import solveh_banded, eigh_tridiagonal
from scipy.optimize import brentq


def landau(P, a, b, c=0.0):
    return -a * P**2 / 2 + b * P**4 / 4 + c * P**6 / 6


def curvature(P, a, b):
    """Second derivative of the Landau density by finite differences."""
    d = 1e-3 * np.sqrt(a / b)
    return (landau(P + d, a, b) - 2 * landau(P, a, b)
            + landau(P - d, a, b)) / d**2


def relax_half_wall(a, b, g, h, n, on_site):
    """Relax the right half of an odd wall, starting from constant P.
    on_site: a grid point sits at the centre; otherwise a bond midpoint does."""
    P0, k = np.sqrt(a / b), g / h**2
    band = np.zeros((2, n))
    band[0, 1:] = -k
    band[1] = 2 * k + 2 * a
    if not on_site:
        band[1, 0] += k
    P = np.full(n, P0)
    for _ in range(3000):
        left = 0.0 if on_site else -P[0]
        ext = np.concatenate(([left], P, [P0]))
        force = k * (ext[2:] - 2 * P + ext[:-2]) + a * P - b * P**3
        step = solveh_banded(band, force)
        P = P + step
        if np.max(np.abs(step)) < 1e-11 * P0:
            return P
    raise RuntimeError("wall did not relax")


def full_profile(P, on_site):
    middle = [0.0] if on_site else []
    return np.concatenate((-P[::-1], middle, P))


def wall_energy(P, a, b, g, h, on_site):
    """Energy per wall area above the uniform domain, by explicit sums."""
    P0 = np.sqrt(a / b)
    full = full_profile(P, on_site)
    ext = np.concatenate(([-P0], full, [P0]))
    return (h * np.sum(landau(full, a, b) - landau(P0, a, b))
            + g / (2 * h) * np.sum(np.diff(ext)**2))


def lowest_modes(full, a, b, g, h, count):
    """Lowest eigenvalues of the second variation about a profile."""
    k = g / h**2
    return eigh_tridiagonal(2 * k + curvature(full, a, b),
                            np.full(len(full) - 1, -k), eigvals_only=True,
                            select='i', select_range=(0, count - 1))


def width_by_quadrature(a, b, c, g, P0):
    """Width of the negative-curvature region from the first integral."""
    P_edge = brentq(lambda P: -a + 3 * b * P**2 + 5 * c * P**4, 0, P0)
    f0 = landau(P0, a, b, c)
    return 2 * quad(lambda P: np.sqrt(g / (2 * (landau(P, a, b, c) - f0))),
                    0, P_edge)[0]


# Example inputs: round model values in the rough regime of a hafnia film
P0 = 0.20            # C/m^2
E_c = 2.0e8          # V/m, homogeneous coercive field
g = 5.0e-10          # m^3/F
cell = 0.5e-9        # m
a = 3 * np.sqrt(3) * E_c / (2 * P0)
b = a / P0**2
L = np.sqrt(2 * g / a)
factor = np.log(2 + np.sqrt(3))
width = factor * L

# Wall relaxed from the energy, for three unrelated parameter sets
for aa, bb, gg in [(1.0, 1.0, 1.0), (3.0, 0.5, 0.2), (a, b, g)]:
    unit = np.sqrt(gg / aa)
    h, n = unit / 100, 1400
    half = relax_half_wall(aa, bb, gg, h, n, True)
    x = h * np.arange(1, n + 1)
    Ps = np.sqrt(aa / bb)
    L_slope = Ps * h / half[0]
    assert abs(L_slope / np.sqrt(2 * gg / aa) - 1) < 1e-4
    assert np.max(np.abs(half / Ps - np.tanh(x / np.sqrt(2 * gg / aa)))) < 1e-4
    curv = curvature(half, aa, bb)
    i = int(np.argmax(curv > 0))
    x_edge = x[i-1] - curv[i-1] * h / (curv[i] - curv[i-1])
    assert np.all(curv[:i] < 0) and np.all(curv[i:] > 0)
    factor_numeric = 2 * x_edge / L_slope
    assert abs(factor_numeric - factor) < 2e-4   # grid error of order h^2
    bend = np.abs(np.diff(half, 2))
    assert abs(x[1 + int(np.argmax(bend))] - x_edge) < 3 * h
    modes = lowest_modes(full_profile(half, True), aa, bb, gg, h, 3) / aa
    assert abs(modes[0]) < 1e-4 and abs(modes[1] - 1.5) < 1e-3
    assert 1.999 < modes[2] < 2.05
    flat = lowest_modes(np.zeros(2 * n + 1), aa, bb, gg, h, 1)[0] / aa
    assert -1.001 < flat < -0.9
    sigma_numeric = wall_energy(half, aa, bb, gg, h, True)
    sigma = 4 * gg * Ps**2 / (3 * np.sqrt(2 * gg / aa))
    assert abs(sigma_numeric / sigma - 1) < 1e-4

# Second road to the width, and the coercive field from the energy itself
width_quad = width_by_quadrature(a, b, 0.0, g, P0)
assert abs(width_quad / width - 1) < 1e-8
P_scan = np.linspace(0, P0, 20001)
slope = np.abs(np.gradient(landau(P_scan, a, b), P_scan))
j = int(np.argmax(slope[1:-1])) + 1
assert abs(slope[j] / E_c - 1) < 1e-5
assert abs(P_scan[j] / P0 - 1 / np.sqrt(3)) < 1e-3

# Neglected effect: discrete cells, for g and for g/10
lattice = []
for gg in (g, g / 10):
    row = {}
    for on_site in (True, False):
        half = relax_half_wall(a, b, gg, cell, 40, on_site)
        full = full_profile(half, on_site)
        row[on_site] = (int(np.sum(curvature(full, a, b) < 0)),
                        wall_energy(half, a, b, gg, cell, on_site),
                        lowest_modes(full, a, b, gg, cell, 1)[0] / a,
                        half[0] / P0)
    assert row[False][1] < row[True][1]            # rests between cells
    assert row[False][2] > 0 > row[True][2]        # minimum and saddle
    lattice.append(row)
assert lattice[0][False][0] == 2 and lattice[0][True][0] == 1
assert lattice[1][False][0] == 0
g_one_cell = brentq(lambda y: width_by_quadrature(a, b, 0, y, P0) - cell,
                    g / 100, g)

# Neglected effect: sextic term replacing the quartic one, same a, P0, g
width_sextic = width_by_quadrature(a, 0.0, a / P0**4, g, P0)

# Neglected effect: temperature (a proportional to T_curie - T)
T_room, T_hot, T_curie = 300.0, 358.0, 700.0
a_hot = a * (T_curie - T_hot) / (T_curie - T_room)
width_hot = width_by_quadrature(a_hot, b, 0.0, g, np.sqrt(a_hot / b))
energy_cell = sigma * cell**2 / q_e
thermal = k_B * T_hot / q_e

# Neglected effect: interface layers in a shorted film, far from the wall
film, layer, eps_layer = 10e-9, 0.5e-9, 30.0


def film_field(P):
    return -P / (epsilon_0 * (1 + eps_layer * film / layer))


P_film = brentq(lambda P: -a * P + b * P**3 - film_field(P), 0.6 * P0, P0)
a_dep = -film_field(1.0)
assert abs(P_film / (P0 * np.sqrt(1 - a_dep / a)) - 1) < 1e-9

# Neglected effect: wall tilt without screening, adding sin^2(tilt)/epsilon_0
# (no background polarisability; that of a real film makes the angle larger)
tilt = np.degrees(np.arcsin(np.sqrt(epsilon_0 * a)))
E_break = 4.0e8      # V/m, rough breakdown field

print(f"Spontaneous polarisation P0: {P0*100:.1f} uC/cm2")
print(f"Homogeneous coercive field: {E_c*1e-8:.2f} MV/cm")
print(f"Gradient coefficient g: {g:.2e} m^3/F")
print(f"Landau a: {a:.4e} m/F")
print(f"Landau b: {b:.4e} m^5/(F C^2)")
print(f"Relative susceptibility in a domain: {1/(2*a*epsilon_0):.1f}")
print(f"Tanh length L: {L*1e9:.4f} nm")
print(f"Width factor ln(2+sqrt3): {factor:.6f}")
print(f"Width factor from relaxed wall: {factor_numeric:.5f}")
print(f"Half-width factor: {factor/2:.6f}")
print(f"Width of negative-curvature region: {width*1e9:.4f} nm")
print(f"Width by quadrature: {width_quad*1e9:.4f} nm")
print(f"Polarisation at its edge: {P0*100/np.sqrt(3):.2f} uC/cm2")
print(f"Wall energy: {sigma*1e3:.2f} mJ/m2")
print(f"Wall modes in the finite box / a: {modes[0]:.5f}, {modes[1]:.4f}, {modes[2]:.4f}")
print(f"Lowest mode of uniform P=0 in the finite box / a: {flat:.4f}")
print(f"Cell spacing: {cell*1e9:.2f} nm; width/cell: {width/cell:.3f}")
for name, row in zip(("g", "g/10"), lattice):
    print(f"Lattice, {name}: negative cells, wall between cells: {row[False][0]}")
    print(f"Lattice, {name}: negative cells, wall on a cell: {row[True][0]}")
    print(f"Lattice, {name}: |P|/P0 next to resting wall: {row[False][3]:.4f}")
    print(f"Lattice, {name}: resting wall energy: {row[False][1]*1e3:.3f} mJ/m2")
    print(f"Lattice, {name}: barrier: {(row[True][1]-row[False][1])*1e3:.3e} mJ/m2")
print(f"Continuum width for g/10: {width/np.sqrt(10)*1e9:.4f} nm")
print(f"g at which width equals one cell: {g_one_cell:.3e} m^3/F")
print(f"Width with sextic in place of quartic, same a (not same coercive field): {width_sextic*1e9:.4f} nm")
print(f"Temperatures room, hot, assumed Curie: {T_room:.0f}, {T_hot:.0f}, {T_curie:.0f} K")
print(f"Width at the hot temperature: {width_hot*1e9:.4f} nm")
print(f"Wall energy per cell area at room temperature: {energy_cell:.4f} eV")
print(f"Thermal energy when hot: {thermal:.4f} eV")
print(f"Film, total interface layer: {film*1e9:.1f}, {layer*1e9:.1f} nm")
print(f"Interface relative permittivity: {eps_layer:.0f}")
print(f"Depolarising field far from wall: {abs(film_field(P_film))*1e-8:.3f} MV/cm")
print(f"Domain polarisation with that field: {P_film*100:.2f} uC/cm2")
print(f"Unscreened tilt that cancels a, without background polarisability: {tilt:.2f} degrees")
print(f"Rough breakdown field: {E_break*1e-8:.1f} MV/cm")
print(f"Coercive/breakdown field: {E_c/E_break:.2f}")
print("all assertions hold")
```

It prints:

```
Spontaneous polarisation P0: 20.0 uC/cm2
Homogeneous coercive field: 2.00 MV/cm
Gradient coefficient g: 5.00e-10 m^3/F
Landau a: 2.5981e+09 m/F
Landau b: 6.4952e+10 m^5/(F C^2)
Relative susceptibility in a domain: 21.7
Tanh length L: 0.6204 nm
Width factor ln(2+sqrt3): 1.316958
Width factor from relaxed wall: 1.31694
Half-width factor: 0.658479
Width of negative-curvature region: 0.8170 nm
Width by quadrature: 0.8170 nm
Polarisation at its edge: 11.55 uC/cm2
Wall energy: 42.98 mJ/m2
Wall modes in the finite box / a: 0.00000, 1.5000, 2.0174
Lowest mode of uniform P=0 in the finite box / a: -0.9874
Cell spacing: 0.50 nm; width/cell: 1.634
Lattice, g: negative cells, wall between cells: 2
Lattice, g: negative cells, wall on a cell: 1
Lattice, g: |P|/P0 next to resting wall: 0.4373
Lattice, g: resting wall energy: 41.795 mJ/m2
Lattice, g: barrier: 2.905e-01 mJ/m2
Lattice, g/10: negative cells, wall between cells: 0
Lattice, g/10: negative cells, wall on a cell: 1
Lattice, g/10: |P|/P0 next to resting wall: 0.9232
Lattice, g/10: resting wall energy: 7.408 mJ/m2
Lattice, g/10: barrier: 9.434e+00 mJ/m2
Continuum width for g/10: 0.2584 nm
g at which width equals one cell: 1.872e-10 m^3/F
Width with sextic in place of quartic, same a (not same coercive field): 0.8348 nm
Temperatures room, hot, assumed Curie: 300, 358, 700 K
Width at the hot temperature: 0.8836 nm
Wall energy per cell area at room temperature: 0.0671 eV
Thermal energy when hot: 0.0309 eV
Film, total interface layer: 10.0, 0.5 nm
Interface relative permittivity: 30
Depolarising field far from wall: 0.362 MV/cm
Domain polarisation with that field: 19.26 uC/cm2
Unscreened tilt that cancels a, without background polarisability: 8.72 degrees
Rough breakdown field: 4.0 MV/cm
Coercive/breakdown field: 0.50
all assertions hold
```
